# Surface stress outside an elastically matched through-silicon via: test program

```python
# Result under test: a long via (radius a) in a half-space of the same isotropic
# material has, at the traction-free surface and for r > a,
#     sigma_r(surface) = -E*eps*a^2/r^2 = 2*(1-nu) * sigma_r(deep).
# E: Young modulus, nu: Poisson ratio, eps: free mismatch strain of the via,
# r: distance from the via axis, z: depth below the surface. Tension is positive.
# Finite elements use lengths in units of a and solve the full thermal problem.
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.constants import giga, mega, micro


def check_potential():
    """Any harmonic phi gives an equilibrium field without surface shear."""
    x, y, z = sp.symbols('x y z', real=True)
    l, m = sp.symbols('l m', positive=True)
    nu = sp.symbols('nu')
    phi = sp.exp(-sp.sqrt(l**2 + m**2)*z)*sp.cos(l*x)*sp.cos(m*y)
    pz = sp.diff(phi, z)
    pzz = sp.diff(phi, z, 2)
    X = (x, y, z)
    # displacement multiplied by twice the shear modulus
    u = [(1-2*nu)*sp.diff(phi, s) + z*sp.diff(pz, s) for s in (x, y)]
    u.append(-2*(1-nu)*pz + z*pzz)
    div = sum(sp.diff(u[i], X[i]) for i in range(3))

    def stress(i, j):
        shear = (sp.diff(u[i], X[j]) + sp.diff(u[j], X[i]))/2
        return shear + (nu/(1-2*nu)*div if i == j else 0)
    for i in range(3):
        force = sum(sp.diff(stress(i, j), X[j]) for j in range(3))
        assert sp.simplify(force) == 0
    assert sp.simplify(stress(2, 2) + pzz - z*sp.diff(pzz, z)) == 0
    assert sp.simplify(stress(0, 2) - z*sp.diff(pzz, x)) == 0
    assert sp.simplify(stress(1, 2) - z*sp.diff(pzz, y)) == 0
    assert sp.simplify(div + 2*(1-2*nu)*pzz) == 0


def shape(x, order):
    """Lagrange shape functions and derivatives on [-1, 1]."""
    nodes = -np.cos(np.pi*np.arange(order+1)/order)
    coef = np.linalg.inv(np.vander(nodes, increasing=True))
    powers = np.vander(np.atleast_1d(x), order+1, increasing=True)
    slopes = np.zeros_like(powers)
    slopes[:, 1:] = powers[:, :-1]*np.arange(1, order+1)
    return powers @ coef, slopes @ coef


def line_elements(breaks, order):
    """Quadrature points, weights, shape values and slopes on a 1D mesh."""
    g, gw = np.polynomial.legendre.leggauss(order+2)
    val, slope = shape(g, order)
    count = len(breaks)-1
    N = np.zeros((count*len(g), count*order+1))
    D = np.zeros_like(N)
    x, w = [], []
    for e in range(count):
        h = breaks[e+1]-breaks[e]
        rows = slice(e*len(g), (e+1)*len(g))
        cols = slice(e*order, (e+1)*order+1)
        N[rows, cols] = val
        D[rows, cols] = slope*2/h
        x.append(breaks[e] + h*(g+1)/2)
        w.append(gw*h/2)
    return np.concatenate(x), np.concatenate(w), N, D


R_MESH = np.array([0, .5, .8, .95, 1, 1.08, 1.25, 1.6, 2.2, 3.2, 5, 8,
                   14, 25, 50, 100.])
Z_MESH = np.array([0, .05, .15, .4, .8, 1.5, 3, 6, 12, 25, 50, 100.])
Z_THIN = np.array([0, .05, .15, .4, .8, 1.5, 3, 6, 10.])


def solve_wafer(layers, z_mesh=Z_MESH, order=5):
    """Axisymmetric thermoelastic wafer, both faces free, half of it meshed.
    layers: (outer radius, E, nu, free strain). Returns a field evaluator."""
    table = np.array(layers, dtype=float)

    def material(r):
        row = table[np.searchsorted(table[:, 0], r)]
        E, nu, eps = row[..., 1], row[..., 2], row[..., 3]
        lam = E*nu/((1+nu)*(1-2*nu))
        mu = E/(2*(1+nu))
        return lam, mu, (3*lam+2*mu)*eps
    r, wr, N, D = line_elements(R_MESH, order)
    _, wz, P, S = line_elements(z_mesh, order)
    lam, mu, beta = material(r)
    stiff = lam+2*mu

    def fr(A, c, B):
        return sparse.csr_matrix(A.T @ ((wr*c)[:, None]*B))

    def fz(A, B):
        return sparse.csr_matrix(A.T @ (wz[:, None]*B))
    k = sparse.kron
    Kuu = k(fr(D, stiff*r, D)+fr(N, stiff/r, N)+fr(D, lam, N)+fr(N, lam, D),
            fz(P, P)) + k(fr(N, mu*r, N), fz(S, S))
    Kww = k(fr(N, stiff*r, N), fz(S, S)) + k(fr(D, mu*r, D), fz(P, P))
    Kuw = (k(fr(D, lam*r, N)+fr(N, lam, N), fz(P, S))
           + k(fr(N, mu*r, D), fz(S, P)))
    K = sparse.bmat([[Kuu, Kuw], [Kuw.T, Kww]], format='csr')
    load = np.concatenate([
        np.kron(D.T @ (wr*beta*r) + N.T @ (wr*beta), P.T @ wz),
        np.kron(N.T @ (wr*beta*r), S.T @ wz)])
    nr, nz = N.shape[1], P.shape[1]
    free_u = np.ones((nr, nz), bool)
    free_w = free_u.copy()
    free_u[0, :] = False       # no radial motion on the axis
    free_w[:, -1] = False      # mirror plane at mid-thickness
    free = np.flatnonzero(np.concatenate([free_u.ravel(), free_w.ravel()]))
    sol = np.zeros(2*nr*nz)
    sol[free] = spsolve(K[free][:, free].tocsc(), load[free])
    U, W = sol.reshape(2, nr, nz)

    def local(x, breaks):
        e = min(np.searchsorted(breaks, x, side='right')-1, len(breaks)-2)
        h = breaks[e+1]-breaks[e]
        val, slope = shape(2*(x-breaks[e])/h-1, order)
        return slice(e*order, (e+1)*order+1), val[0], slope[0]*2/h

    def field(rad, depth):
        """sigma_r, sigma_theta, sigma_z, shear stress, radial displacement"""
        i, n, d = local(rad, R_MESH)
        j, p, s = local(depth, z_mesh)
        u, w = U[i, j], W[i, j]
        la, m, b = material(rad)
        strain = np.array([d @ u @ p, n @ u @ p/rad, n @ w @ s])
        normal = la*strain.sum() + 2*m*strain - b
        return np.array([*normal, m*(n @ u @ s + d @ w @ p), n @ u @ p])
    return field


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    C = c12*np.einsum('ij,kl->ijkl', d, d)
    C += c44*(np.einsum('ik,jl->ijkl', d, d)+np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += c11-c12-2*c44
    return C


def wave_stress(theta, C, eps):
    """Deep and surface stress amplitudes for one in-plane wave direction."""
    n = np.array([np.cos(theta), np.sin(theta), 0])
    m = np.array([0, 0, 1.])
    free_stress = np.einsum('ijkk->ij', C)*eps

    def contract(a, b):
        return np.einsum('ijkl,j,l->ik', C, a, b)
    Q, R, T = contract(n, n), contract(n, m), contract(m, m)
    v = np.linalg.solve(Q, free_stress @ n)
    deep = np.einsum('ijkl,k,l->ij', C, v, n) - free_stress
    companion = np.block([[np.zeros((3, 3)), np.eye(3)],
                          [-np.linalg.solve(T, Q),
                           -np.linalg.solve(T, R+R.T)]])
    p, vec = np.linalg.eig(companion)
    keep = np.flatnonzero(p.imag > 0)      # waves that decay into the wafer
    assert len(keep) == 3
    modes = np.array([np.einsum('ijkl,k,l->ij', C, vec[:3, q], n+p[q]*m)
                      for q in keep])
    c = np.linalg.solve(modes[:, :, 2].T, -deep[:, 2].astype(complex))
    surface = deep + np.einsum('a,aij->ij', c, modes)
    assert abs(surface[:2, :2].imag).max() < 1e-6*abs(deep).max()
    return np.array([deep, surface.real])


def crystal_radial_stress(C, eps, r, psi, count=64):
    """Deep and surface sigma_r at radius r > 1 in direction psi.
    The Fourier integral over a disc reduces to a difference of two means."""
    t = np.pi*((np.arange(count)+.5)/count-.5)
    angles = psi + np.arcsin(np.sqrt(1-1/r**2)*np.sin(t))
    full = 2*np.pi*(np.arange(count)+.5)/count
    s = (np.mean([wave_stress(q, C, eps) for q in full], axis=0)
         - np.mean([wave_stress(q, C, eps) for q in angles], axis=0))
    e = np.array([np.cos(psi), np.sin(psi), 0])
    return np.einsum('aij,i,j->a', s, e, e)


check_potential()

print('Finite-element test, surface/deep sigma_r at r = 2a')
for nu in (0.0, 0.28, 0.45):
    f = solve_wafer([(1, 1, nu, 1), (1e9, 1, nu, 0)])
    for r in (1.5, 2.0, 3.0):
        top, deep = f(r, 0), f(r, 100)
        assert abs(deep[0]*r**2*2*(1-nu)+1) < 5e-3
        assert abs(top[0]*r**2+1) < 5e-3
        assert abs(top[1]*r**2-1) < 5e-3
        assert abs(top[0]/deep[0]/(2*(1-nu))-1) < 6e-3
        assert abs(top[4]*r/(1+nu)-1) < 5e-3
        assert abs(top[2]) < 3e-3 and abs(deep[2]) < 3e-3
    assert abs(f(.5, 100)[2]*(1-nu)+1) < 5e-3
    assert abs(f(.5, 100)[0]*2*(1-nu)+1) < 5e-3
    assert abs(f(.5, 0)[0]-nu/(1-nu)) < 1e-2
    assert abs(f(.5, 0)[1]-nu/(1-nu)) < 1e-2
    ratio = f(2., 0)[0]/f(2., 100)[0]
    print(f'  nu = {nu:.2f}: computed {ratio:.4f}, formula {2*(1-nu):.4f}')

# Rough typical values for copper, silicon and silicon dioxide
a_um, thick_um, liner_um = 2.5, 50.0, 0.2
E, nu = 130*giga/mega, 0.28                  # MPa, silicon along [100]
E_cu, nu_cu = 120*giga/mega, 0.34
E_ox, nu_ox = 70*giga/mega, 0.17
alpha_cu, alpha_si, alpha_ox = 17*micro, 2.6*micro, 0.5*micro
T_free, T_use = 125.0, 25.0
yield_cu, limit = 200.0, 20.0                # MPa
dT = T_use-T_free
eps = (alpha_cu-alpha_si)*dT
eps_ox = (alpha_ox-alpha_si)*dT
r_um = 5.0
r = r_um/a_um
assert abs(thick_um/a_um/2-Z_THIN[-1]) < 1e-12
assert abs(1+liner_um/a_um-R_MESH[5]) < 1e-12
surface = -E*eps/r**2
deep = surface/(2*(1-nu))

print('Example inputs (rough typical values)')
print(f'  via radius {a_um} um, wafer {thick_um:.0f} um, liner {liner_um} um')
print(f'  silicon E = {E/1000:.0f} GPa, nu = {nu}')
print(f'  copper E = {E_cu/1000:.0f} GPa, nu = {nu_cu}')
print(f'  oxide E = {E_ox/1000:.0f} GPa, nu = {nu_ox}')
print(f'  expansion Cu, Si, SiO2 = {alpha_cu/micro:.1f}, '
      f'{alpha_si/micro:.1f}, {alpha_ox/micro:.1f} ppm/K')
print(f'  stress-free at {T_free:.0f} C, used at {T_use:.0f} C, '
      f'change {dT:.0f} K')
print(f'  mismatch strain = {eps:.3e}')
print('Matched half-space, formulas')
print(f'  E*eps = {E*eps:.1f} MPa')
print(f'  deep axial stress in via = {-E*eps/(1-nu):.1f} MPa')
print(f'  deep radial stress in via = {-E*eps/(2*(1-nu)):.1f} MPa')
print(f'  radial stress on via top = {nu*E*eps/(1-nu):.1f} MPa')
print(f'  sigma_r at r = {r_um:.0f} um: deep {deep:.2f} MPa, '
      f'surface {surface:.2f} MPa')
print(f'  surface/deep factor = {2*(1-nu):.3f}')
r_top = a_um*np.sqrt(E*abs(eps)/limit)
r_deep = a_um*np.sqrt(E*abs(eps)/(2*(1-nu)*limit))
print(f'  radius where sigma_r = {limit:.0f} MPa: surface {r_top:.2f} um, '
      f'deep {r_deep:.2f} um')

matched = [(1, E, nu, eps), (1e9, E, nu, 0)]
thick = solve_wafer(matched)
print(f'Thick matched wafer, sigma_r at r = {r_um:.0f} um against depth')
for z_um in (0, 1.25, 2.5, 5, 10, 25, 50):
    s = thick(r, z_um/a_um)[0]
    print(f'  z = {z_um:5.2f} um: {s:.2f} MPa, over deep formula {s/deep:.3f}')
assert abs(thick(r, 20)[0]/deep-1) < 0.02

copper = [(1, E_cu, nu_cu, eps), (1e9, E, nu, 0)]
lined = [(1, E_cu, nu_cu, eps), (1+liner_um/a_um, E_ox, nu_ox, eps_ox),
         (1e9, E, nu, 0)]
print(f'Neglected effects, sigma_r at r = {r_um:.0f} um, 50 um wafer')
for name, layers in (('matched via', matched), ('copper via', copper),
                     ('copper and liner', lined)):
    f = solve_wafer(layers, Z_THIN)
    top, mid = f(r, 0)[0], f(r, Z_THIN[-1])[0]
    print(f'  {name}: surface {top:.2f}, middle {mid:.2f} MPa, '
          f'ratio {top/mid:.3f}')
    if name == 'copper via':
        mises = []
        for rad in np.linspace(.05, .97, 24):
            for z in np.concatenate([np.linspace(0, 1, 21), [2, 4, 7, 10]]):
                sr, st, sz, tau, _ = f(rad, z)
                mises.append(np.sqrt(((sr-st)**2+(st-sz)**2+(sz-sr)**2)/2
                                     + 3*tau**2))
coarse = solve_wafer(lined, Z_THIN, order=4)
shift_top = coarse(r, 0)[0]-top
shift_mid = coarse(r, Z_THIN[-1])[0]-mid
assert max(abs(shift_top), abs(shift_mid)) < 0.01*abs(top)
print(f'  shift, polynomial order 5 to 4 (lined): surface {shift_top:.4f}, '
      f'middle {shift_mid:.4f} MPa')
print(f'  largest sampled von Mises stress in copper (r <= 0.97a) = '
      f'{max(mises):.0f} MPa')
print(f'  rough copper yield stress = {yield_cu:.0f} MPa')

# Slightly split elastic constants avoid repeated roots in the isotropic limit
mu = E/(2*(1+nu))
lam = E*nu/((1+nu)*(1-2*nu))
near_iso = cubic_tensor(lam+2*mu, lam, mu*1.001)
iso = crystal_radial_stress(near_iso, eps, r, 0.3)
assert abs(iso[0]/deep-1) < 4e-3
assert abs(iso[1]/surface-1) < 4e-3
c11, c12, c44 = (c*giga/mega for c in (166, 64, 80))
silicon = cubic_tensor(c11, c12, c44)
print('Cubic silicon, (001) surface, matched via, half-space')
print(f'  rough C11, C12, C44 = {c11/1000:.0f}, {c12/1000:.0f}, '
      f'{c44/1000:.0f} GPa')
for name, psi in (('[100]', 0.0), ('[110]', np.pi/4)):
    d, s = crystal_radial_stress(silicon, eps, r, psi)
    d2, s2 = crystal_radial_stress(silicon, eps, r, psi, count=128)
    assert max(abs(d-d2), abs(s-s2)) < 1e-3*abs(surface)
    print(f'  along {name}: deep {d2:.2f}, surface {s2:.2f} MPa, '
          f'ratio {s2/d2:.3f}')
print('success')
```

Output:

```
Finite-element test, surface/deep sigma_r at r = 2a
  nu = 0.00: computed 1.9994, formula 2.0000
  nu = 0.28: computed 1.4398, formula 1.4400
  nu = 0.45: computed 1.1000, formula 1.1000
Example inputs (rough typical values)
  via radius 2.5 um, wafer 50 um, liner 0.2 um
  silicon E = 130 GPa, nu = 0.28
  copper E = 120 GPa, nu = 0.34
  oxide E = 70 GPa, nu = 0.17
  expansion Cu, Si, SiO2 = 17.0, 2.6, 0.5 ppm/K
  stress-free at 125 C, used at 25 C, change -100 K
  mismatch strain = -1.440e-03
Matched half-space, formulas
  E*eps = -187.2 MPa
  deep axial stress in via = 260.0 MPa
  deep radial stress in via = 130.0 MPa
  radial stress on via top = -72.8 MPa
  sigma_r at r = 5 um: deep 32.50 MPa, surface 46.80 MPa
  surface/deep factor = 1.440
  radius where sigma_r = 20 MPa: surface 7.65 um, deep 6.37 um
Thick matched wafer, sigma_r at r = 5 um against depth
  z =  0.00 um: 46.80 MPa, over deep formula 1.440
  z =  1.25 um: 18.60 MPa, over deep formula 0.572
  z =  2.50 um: 12.40 MPa, over deep formula 0.381
  z =  5.00 um: 21.47 MPa, over deep formula 0.661
  z = 10.00 um: 30.73 MPa, over deep formula 0.946
  z = 25.00 um: 32.63 MPa, over deep formula 1.004
  z = 50.00 um: 32.56 MPa, over deep formula 1.002
Neglected effects, sigma_r at r = 5 um, 50 um wafer
  matched via: surface 48.01, middle 33.08 MPa, ratio 1.451
  copper via: surface 48.66, middle 36.53 MPa, ratio 1.332
  copper and liner: surface 48.48, middle 35.28 MPa, ratio 1.374
  shift, polynomial order 5 to 4 (lined): surface -0.0263, middle 0.0012 MPa
  largest sampled von Mises stress in copper (r <= 0.97a) = 151 MPa
  rough copper yield stress = 200 MPa
Cubic silicon, (001) surface, matched via, half-space
  rough C11, C12, C44 = 166, 64, 80 GPa
  along [100]: deep 26.27, surface 42.67 MPa, ratio 1.624
  along [110]: deep 48.60, surface 69.97 MPa, ratio 1.440
success
```
